# Ion acoustic waves in a plasma with few electrons: a program that tests the result

```python
"""Acoustic waves in an electronegative plasma with cold, equal-mass ions.

Result under test: c / c_s = sqrt((2 - f) / f), equal to 3 for f = 1/5.
f     electron share of all negative charge, n_e / (n_e + n_minus)
c     long-wavelength wave speed
c_s   sqrt(T_e / M), electropositive sound speed at the same T_e and M
M     ion mass; T_e electron temperature in energy units
Simulation units: length = electron Debye length, speed = c_s,
density = positive-ion density, potential = T_e / e, mass = M.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.interpolate import CubicSpline
from scipy.optimize import newton
from scipy.special import wofz


def speed_formula(f, mass_pos=1.0, mass_neg=1.0, k=0.0):
    """Derived phase speed in units of sqrt(T_e / M)."""
    return np.sqrt((1 / mass_pos + (1 - f) / mass_neg) / f / (1 + k**2))


def simulate(f, k, mass_pos=1.0, mass_neg=1.0, drag=0.0, friction=0.0):
    """Integrate the nonlinear fluid and Poisson-Boltzmann equations.

    Returns phase speed, amplitude damping rate, and the slopes of the
    positive- and negative-ion density perturbations against potential.
    """
    points = 15
    x = np.arange(points) * 2 * np.pi / (k * points)
    wave_numbers = k * np.fft.fftfreq(points, 1 / points)
    derivative = np.real(np.fft.ifft(
        1j * wave_numbers[:, None] * np.fft.fft(np.eye(points), axis=0),
        axis=0))
    second = derivative @ derivative
    profile = np.cos(k * x)
    reaction = mass_pos / (mass_neg * (1 - f)) if f < 1 else 0.0

    def potential(state):
        phi = np.zeros(points)
        for _ in range(3):
            residual = second @ phi - np.exp(phi) + (state[0] - state[1]) / f
            phi -= np.linalg.solve(second - np.diag(np.exp(phi)), residual)
        return phi

    def rates(state):
        n_pos, n_neg, u_pos, u_neg = state
        field = -derivative @ potential(state)
        slip = u_pos - u_neg
        return np.array([
            -derivative @ (n_pos * u_pos),
            -derivative @ (n_neg * u_neg),
            -u_pos * (derivative @ u_pos) + field / mass_pos
            - drag * u_pos - friction * slip,
            -u_neg * (derivative @ u_neg) - field / mass_neg
            - drag * u_neg + friction * reaction * slip])

    state = np.array([1 + 1e-5 * profile, np.full(points, 1 - f),
                      np.zeros(points), np.zeros(points)])
    dt = 0.02 / k
    times, record, crossings = [], [], []
    for step in range(5000):
        phi_now = 2 * np.mean(potential(state) * profile)
        if record and phi_now * record[-1][0] < 0:
            before = record[-1][0]
            crossings.append(times[-1] + dt * before / (before - phi_now))
        times.append(step * dt)
        record.append((phi_now, 2 * np.mean(state[0] * profile),
                       2 * np.mean(state[1] * profile)))
        if len(crossings) == 3:
            break
        a = rates(state)
        b = rates(state + dt * a / 2)
        c = rates(state + dt * b / 2)
        d = rates(state + dt * c)
        state = state + dt * (a + 2 * b + 2 * c + d) / 6
    assert len(crossings) == 3
    period = crossings[2] - crossings[0]
    phi, pos, neg = np.array(record).T
    damping = np.log(phi[0] / CubicSpline(times, phi)(period)) / period
    return (2 * np.pi / (period * k), damping,
            np.polyfit(phi, pos, 1)[0], np.polyfit(phi, neg, 1)[0])


# ---- Fluid tests: time integration against derived formulas ----
share = 0.2
k_long = 0.01
sim_neg, _, slope_pos, slope_neg = simulate(share, k_long)
sim_electropos = simulate(1.0, k_long)[0]
sim_fixed = simulate(share, k_long, mass_neg=1e9)[0]
sim_molecular = simulate(share, k_long, mass_pos=2.0)[0]
sim_short = simulate(share, 0.3)[0]
assert abs(sim_neg / sim_electropos - 3) < 3e-4
assert abs(sim_neg / speed_formula(share, k=k_long) - 1) < 1e-4
assert abs(sim_electropos / speed_formula(1.0, k=k_long) - 1) < 1e-4
assert abs(sim_fixed / speed_formula(share, 1, 1e9, k_long) - 1) < 1e-4
assert abs(sim_molecular / speed_formula(share, 2, 1, k_long) - 1) < 1e-4
assert abs(sim_short / speed_formula(share, k=0.3) - 1) < 1e-4
assert abs(slope_pos * 9 - 1) < 1e-3
assert abs(slope_neg / (1 - share) * 9 + 1) < 1e-3

# Weak damping: first-order formulas, so small second-order errors remain.
test_rate = 0.02 * 3 * k_long
drag_damping = simulate(share, k_long, drag=test_rate)[1]
friction_damping = simulate(share, k_long, friction=test_rate)[1]
assert abs(drag_damping / (test_rate / 2) - 1) < 0.01
assert abs(friction_damping / (2 * test_rate / (2 - share)) - 1) < 0.01

# Coulomb friction: direct average over a slightly shifted Maxwellian.
shift = 0.05
force = dblquad(lambda mu, g: mu * np.exp(
    -(g**2 - 2 * g * shift * mu + shift**2) / 2) / np.sqrt(2 * np.pi),
    0, 12, -1, 1)[0]
friction_coefficient = 4 * np.sqrt(2 * np.pi) / 3
assert abs(4 * np.pi * force / shift / friction_coefficient - 1) < 2e-3

# ---- Worked example: rough chlorine-discharge inputs ----
e = const.e
te_ev = 3.0
n_pos_cm3 = 2e10
pressure_mtorr = 5.0
gas_kelvin = 600.0
wavelength_cm = 1.0
mass_u = 35.45
sigma_ion_cm2 = 1e-14
sigma_electron_cm2 = 2e-15
reaction_cm3_s = 5e-10
potential_fraction = 0.01

mass = mass_u * const.atomic_mass
te = te_ev * e
ti = const.k * gas_kelvin
n_pos = n_pos_cm3 * 1e6
n_e = share * n_pos
n_neg = n_pos - n_e
k = 2 * np.pi / (wavelength_cm * 1e-2)
c_s = np.sqrt(te / mass)
c = speed_formula(share) * c_s
omega = k * c
debye = np.sqrt(const.epsilon_0 * te / (n_e * e**2))
k_debye = k * debye
v_e = np.sqrt(te / const.m_e)
v_i = np.sqrt(ti / mass)
tau = ti / te


def kinetic_dispersion(v):
    """Maxwellian dielectric function times (k Debye)^2; v in units c_s."""
    def response(zeta):
        return 1 + zeta * 1j * np.sqrt(np.pi) * wofz(zeta)
    electron = response(v * np.sqrt(const.m_e / (2 * mass)))
    ions = (n_pos + n_neg) / n_e / tau * response(v / np.sqrt(2 * tau))
    return k_debye**2 + electron + ions


root = newton(kinetic_dispersion, 3.0 - 0.02j, tol=1e-10, maxiter=100)
assert abs(kinetic_dispersion(root)) < 1e-7
warm_speed = np.sqrt(speed_formula(share, k=k_debye)**2 + 3 * tau)
assert abs(root.real / warm_speed - 1) < 5e-4
landau_ratio = -root.imag / root.real
landau_estimate = np.sqrt(np.pi / 8) * c / v_e
# The simple estimate omits the few-percent finite-wavelength factor.
assert abs(landau_ratio / landau_estimate - 1) < 0.05

# ---- Sizes of neglected effects ----
n_gas = pressure_mtorr * 1e-3 * const.torr / ti
relative_speed = np.sqrt(16 * ti / (np.pi * mass))
nu_neutral = n_gas * sigma_ion_cm2 * 1e-4 * relative_speed
coulomb = e**2 / (4 * np.pi * const.epsilon_0)
ion_debye = np.sqrt(const.epsilon_0 * ti / ((n_pos + n_neg) * e**2))
coulomb_log = np.log(ion_debye / (coulomb / (3 * ti)))
nu_ions = (friction_coefficient * n_neg * coulomb**2 * coulomb_log
           * np.sqrt(mass / 2) / (mass * ti**1.5))
gamma_neutral = nu_neutral / 2
gamma_ions = 2 * n_pos * nu_ions / (n_pos + n_neg)
gamma_landau = -root.imag * k * c_s
gamma_total = gamma_neutral + gamma_ions + gamma_landau
damping_length = root.real * c_s / gamma_total
electron_path = 1 / (n_gas * sigma_electron_cm2 * 1e-4)
reaction_rate = n_gas * reaction_cm3_s * 1e-6
ion_swing = potential_fraction * te / (mass * c**2)
ion_velocity = ion_swing * c
assert k_debye < 0.2 and gamma_total / omega < 0.1
assert k * electron_path > 10 and ion_velocity < 0.1 * v_i

print(f"electron share f: {share:.2f}")
print(f"negative ions per electron: {n_neg / n_e:.2f}")
print(f"formula c/c_s: {speed_formula(share):.4f}")
print(f"simulated c/c_s: {sim_neg / sim_electropos:.4f}")
print(f"simulation k*Debye, long wave: {k_long:.2f}")
print(f"simulated c/c_s, fixed negative ions: {sim_fixed:.4f}")
print(f"simulated speed/c_s at k*Debye=0.3: {sim_short:.4f}")
print(f"formula speed/c_s at k*Debye=0.3: {speed_formula(share, k=.3):.4f}")
print(f"simulated positive-ion swing per e*phi/Te: {slope_pos:.4f}")
print(f"simulated negative-ion swing per e*phi/Te: "
      f"{slope_neg / (1 - share):.4f}")
print(f"electron temperature: {te_ev:.1f} eV")
print(f"ion mass: {mass_u:.2f} u")
print(f"positive-ion density: {n_pos_cm3:.2e} cm^-3")
print(f"negative-ion density: {n_neg / 1e6:.2e} cm^-3")
print(f"electron density: {n_e / 1e6:.2e} cm^-3")
print(f"pressure: {pressure_mtorr:.1f} mTorr")
print(f"gas and ion temperature: {gas_kelvin:.0f} K")
print(f"wavelength: {wavelength_cm:.1f} cm")
print(f"electropositive sound speed: {c_s:.0f} m/s")
print(f"electronegative wave speed: {c:.0f} m/s")
print(f"electronegative wave speed: {c / 1e3:.2f} km/s")
print(f"ideal wave frequency: {omega / (2 * np.pi * 1e3):.0f} kHz")
print(f"potential amplitude e*phi/Te: {100 * potential_fraction:.2f} %")
print(f"positive-ion density swing: {100 * ion_swing:.3f} %")
print(f"negative-ion density swing: {-100 * ion_swing:.3f} %")
print(f"ion velocity amplitude: {ion_velocity:.1f} m/s")
print(f"ion thermal speed sqrt(Ti/M): {v_i:.0f} m/s")
print(f"electron Debye length: {debye * 1e6:.0f} um")
print(f"k*Debye in example: {k_debye:.3f}")
print(f"Debye speed change: {100 * ((1 + k_debye**2)**-.5 - 1):.2f} %")
print(f"warm-ion speed change: {100 * (np.sqrt(1 + tau / 3) - 1):.2f} %")
print(f"kinetic wave speed: {root.real * c_s:.0f} m/s")
print(f"all-Cl2+ speed / sqrt(Te/M_Cl): {speed_formula(share, 2):.3f}")
print(f"all-Cl2+ speed change: {100 * (speed_formula(share, 2) / 3 - 1):.1f} %")
print(f"assumed ion-neutral cross-section: {sigma_ion_cm2:.1e} cm^2")
print(f"ion-neutral collision rate: {nu_neutral:.2e} s^-1")
print(f"Coulomb logarithm: {coulomb_log:.2f}")
print(f"ion-ion friction rate: {nu_ions:.2e} s^-1")
print(f"neutral-drag damping/omega: {gamma_neutral / omega:.4f}")
print(f"ion-friction damping/omega: {gamma_ions / omega:.4f}")
print(f"electron Landau damping/omega: {landau_ratio:.4f}")
print(f"simple Landau estimate/omega: {landau_estimate:.4f}")
print(f"total amplitude damping rate: {gamma_total:.2e} s^-1")
print(f"amplitude damping length: {damping_length * 100:.1f} cm")
print(f"assumed electron cross-section: {sigma_electron_cm2:.1e} cm^2")
print(f"electron mean free path: {electron_path * 100:.1f} cm")
print(f"k times electron mean free path: {k * electron_path:.0f}")
print(f"assumed reaction coefficient: {reaction_cm3_s:.1e} cm^3/s")
print(f"reaction rate per electron/omega: {reaction_rate / omega:.4f}")
print("checks complete")
```

Running it gives:

```
electron share f: 0.20
negative ions per electron: 4.00
formula c/c_s: 3.0000
simulated c/c_s: 3.0000
simulation k*Debye, long wave: 0.01
simulated c/c_s, fixed negative ions: 2.2360
simulated speed/c_s at k*Debye=0.3: 2.8735
formula speed/c_s at k*Debye=0.3: 2.8735
simulated positive-ion swing per e*phi/Te: 0.1111
simulated negative-ion swing per e*phi/Te: -0.1111
electron temperature: 3.0 eV
ion mass: 35.45 u
positive-ion density: 2.00e+10 cm^-3
negative-ion density: 1.60e+10 cm^-3
electron density: 4.00e+09 cm^-3
pressure: 5.0 mTorr
gas and ion temperature: 600 K
wavelength: 1.0 cm
electropositive sound speed: 2857 m/s
electronegative wave speed: 8572 m/s
electronegative wave speed: 8.57 km/s
ideal wave frequency: 857 kHz
potential amplitude e*phi/Te: 1.00 %
positive-ion density swing: 0.111 %
negative-ion density swing: -0.111 %
ion velocity amplitude: 9.5 m/s
ion thermal speed sqrt(Ti/M): 375 m/s
electron Debye length: 204 um
k*Debye in example: 0.128
Debye speed change: -0.81 %
warm-ion speed change: 0.29 %
kinetic wave speed: 8528 m/s
all-Cl2+ speed / sqrt(Te/M_Cl): 2.550
all-Cl2+ speed change: -15.0 %
assumed ion-neutral cross-section: 1.0e-14 cm^2
ion-neutral collision rate: 6.81e+04 s^-1
Coulomb logarithm: 6.87
ion-ion friction rate: 7.55e+04 s^-1
neutral-drag damping/omega: 0.0063
ion-friction damping/omega: 0.0156
electron Landau damping/omega: 0.0072
simple Landau estimate/omega: 0.0074
total amplitude damping rate: 1.57e+05 s^-1
amplitude damping length: 5.4 cm
assumed electron cross-section: 2.0e-15 cm^2
electron mean free path: 6.2 cm
k times electron mean free path: 39
assumed reaction coefficient: 5.0e-10 cm^3/s
reaction rate per electron/omega: 0.0075
checks complete
```
